# Why a Thin Polar Film Absorbs at Its Longitudinal-Optical Frequency

A polar oxide film a few nanometres thick lies on a metal mirror. Its infrared reflectance is measured at oblique incidence with p-polarised light, whose electric field lies in the plane of incidence. The spectrum has a dip, but not at the transverse-optical (TO) frequency $\omega_T$, where the permittivity of the film has its absorption peak. The dip lies at the longitudinal-optical (LO) frequency $\omega_L$, although light in a bulk crystal is transverse and does not excite longitudinal phonons. At normal incidence the dip is gone. This is the Berreman absorption dip. Its cause is the electric field normal to the film, which heats the film in proportion to $\mathrm{Im}(-1/\varepsilon)$.

## Fields in the film

The algebra uses atomic units with $D=E+4\pi P$ and $c=1/\alpha$, where $\alpha$ is the fine-structure constant. Fields vary as $e^{-i\omega t}$, so absorption means $\mathrm{Im}\,\varepsilon>0$. The film fills $0<z<d$, light arrives from vacuum at angle $\theta$ in the $xz$ plane, and $k_0=\omega/c$, $s=\sin\theta$. The film is isotropic, with a local permittivity $\varepsilon(\omega)$.

In p polarisation the magnetic field has one component, $H$, along $y$, and all fields vary along $x$ as $e^{ik_0sx}$. Maxwell's equations $\nabla\times\mathbf H=-ik_0\varepsilon\mathbf E$ and $\nabla\times\mathbf E=ik_0\mathbf H$ give

$$\partial_zH=ik_0\varepsilon E_x,\qquad E_z=-\frac{sH}{\varepsilon},\qquad \partial_zE_x=ik_0\left(1-\frac{s^2}{\varepsilon}\right)H. \tag{1}$$

The last relation follows from $\partial_zE_x-\partial_xE_z=ik_0H$ after inserting $E_z$. Across an interface $E_x$ and $H$ are continuous, and so is $D_z=\varepsilon E_z=-sH$. If the film is thin enough, $E_x$ and $D_z$ inside it are set by its surroundings. The normal field is then $E_z=D_z/\varepsilon$, which is large where $\varepsilon$ is close to zero.

## Why the lattice answers at the LO frequency

Let $p$ be the ionic part of the polarisation. For one damped lattice mode,

$$\ddot p+\gamma\dot p+\omega_T^2p=\frac{(\varepsilon_0-\varepsilon_\infty)\omega_T^2}{4\pi}E,\qquad D=\varepsilon_\infty E+4\pi p, \tag{2}$$

where $\varepsilon_0$ and $\varepsilon_\infty$ are the permittivities far below and far above the resonance. Solving for $p$ at frequency $\omega$ gives

$$\varepsilon=\varepsilon_\infty+\frac{(\varepsilon_0-\varepsilon_\infty)\omega_T^2}{\omega_T^2-\omega^2-i\gamma\omega}. \tag{3}$$

For motion in the plane, the surroundings fix $E_x$, and the resonance is at $\omega_T$. For motion along the normal, they fix $D_z$ instead. Inserting $E_z=(D_z-4\pi p)/\varepsilon_\infty$ into (2) and moving the term in $p$ to the left gives

$$\ddot p+\gamma\dot p+\omega_L^2p=\frac{(\varepsilon_0-\varepsilon_\infty)\omega_T^2}{4\pi\varepsilon_\infty}D_z,$$

$$\omega_L^2=\omega_T^2+\frac{\varepsilon_0-\varepsilon_\infty}{\varepsilon_\infty}\omega_T^2=\frac{\varepsilon_0}{\varepsilon_\infty}\omega_T^2. \tag{4}$$

Displaced ions leave charge on the two faces of the film. The field of that charge pulls them back and stiffens the motion from $\omega_T$ to $\omega_L$. A long-wavelength LO phonon in a bulk crystal has the same restoring field, because it too has $D=0$ along its displacement. The light remains transverse in vacuum; the faces of the film let its normal component drive this motion.

## From heating to absorptance

The mean power taken up per volume is $\tfrac12\mathrm{Re}(\mathbf j\cdot\mathbf E^*)$, with $\mathbf j=-i\omega\mathbf P$ and $\mathbf P=(\varepsilon-1)\mathbf E/4\pi$. This equals $\omega\,\mathrm{Im}\,\varepsilon\,|\mathbf E|^2/8\pi$. For the normal component $|E_z|^2=|D_z|^2/|\varepsilon|^2$, and since $-1/\varepsilon=-\varepsilon^*/|\varepsilon|^2$,

$$\frac{\mathrm{Im}\,\varepsilon}{|\varepsilon|^2}=\mathrm{Im}\left(-\frac1\varepsilon\right)\equiv L(\omega). \tag{5}$$

The function $L$ is called the loss function. The incident power per film area is $c|E_i|^2\cos\theta/8\pi$, where $E_i$ is the incident amplitude. Multiplying the heating by $d$ and dividing by this flux gives the absorptance to first order in $d$:

$$A=\frac{k_0d}{\cos\theta}\left[\mathrm{Im}\,\varepsilon\left|\frac{E_x}{E_i}\right|^2+L\left|\frac{D_z}{E_i}\right|^2\right]. \tag{6}$$

Thus the proportionality to $L$ belongs to the normal field. The tangential field adds a term in $\mathrm{Im}\,\varepsilon$.

An ideal mirror removes that second term. It forces $E_x=0$ at its surface and doubles the magnetic field, so $H=2H_i$. In vacuum $|H_i|=|E_i|$, hence $|D_z|=2s|E_i|$ and

$$A=4k_0d\,\frac{\sin^2\theta}{\cos\theta}\,L(\omega). \tag{7}$$

The 4 is the square of the doubled field, $\sin^2\theta$ is the normal share of the intensity, and $1/\cos\theta$ comes from the lower incident power per film area. Nothing is transmitted, so $A$ is the depth of the reflectance dip.

## Position, width and area

Putting (3) over one denominator and using (4),

$$\varepsilon=\varepsilon_\infty\frac{\omega_L^2-\omega^2-i\gamma\omega}{\omega_T^2-\omega^2-i\gamma\omega},\qquad
-\frac1\varepsilon=-\frac1{\varepsilon_\infty}\left[1-\frac{\omega_L^2-\omega_T^2}{\omega_L^2-\omega^2-i\gamma\omega}\right].$$

Since $k_0$ contains $\omega$, the spectrum (7) follows $\omega L$. Taking the imaginary part,

$$\omega L=\frac{\omega_L^2-\omega_T^2}{\varepsilon_\infty\gamma}\,\frac1{1+\delta^2},\qquad \delta=\frac{\omega_L^2-\omega^2}{\gamma\omega}. \tag{8}$$

The maximum is at $\delta=0$, that is, at $\omega_L$. Half the maximum is reached at $\delta=\pm1$, whose positive solutions are $\omega=\sqrt{\omega_L^2+\gamma^2/4}\mp\gamma/2$. They differ by $\gamma$. In this one-mode model the first-order dip is therefore centred on $\omega_L$ with full width $\gamma$.

The area requires $I=\int_0^\infty d\omega/(1+\delta^2)$. Replacing $\omega$ by $\omega_L^2/\omega$ changes $\delta$ to $-\delta$ and $d\omega$ to $(\omega_L^2/\omega^2)d\omega$. Adding the two forms of the integral gives

$$2I=\int_0^\infty\frac{1+\omega_L^2/\omega^2}{1+\delta^2}\,d\omega=\gamma\int_{-\infty}^{\infty}\frac{d\delta}{1+\delta^2}=\pi\gamma,$$

because $d\delta/d\omega=-(1+\omega_L^2/\omega^2)/\gamma$. With $I=\pi\gamma/2$, the dip area is

$$S=\frac{2\pi d}{c}\,\frac{\sin^2\theta}{\cos\theta}\,\frac{\omega_L^2-\omega_T^2}{\varepsilon_\infty}. \tag{9}$$

Damping has cancelled. The depth at $\omega_L$ varies as $d/\gamma$ and cannot separate a thin, well-ordered film from a thicker, more strongly damped one. The area can, provided that $\omega_T$, $\omega_L$ and $\varepsilon_\infty$ are known and that the slowly decaying tails of the dip are included in the integral.

## How large the dip is

Take $d=5$ nm, $\theta=60^\circ$, $\varepsilon_\infty=4$, $\varepsilon_0=9$, $\hbar\omega_T=0.045$ eV and $\hbar\gamma=0.002$ eV. These are round values in the rough range of resistive In$_2$O$_3$, with one mode standing in for many. Equation (4) gives $\hbar\omega_L=0.045\times1.5=0.0675$ eV (544 cm$^{-1}$), a vacuum wavelength of 18368 nm. Then

$$k_0d=\frac{2\pi\times5}{18368}=0.00171,\qquad L(\omega_L)=\frac{0.0675^2-0.045^2}{4\times0.002\times0.0675}=4.69,$$

$$A=4\times0.00171\times\frac{0.75}{0.5}\times4.69=0.0481.$$

A film thinner than the wavelength by a factor of more than three thousand removes almost 5% of the light. An exact sum over multiple reflections gives 4.70%, centred at 0.0675 eV.

The internal field shows why. At $\omega_L$, $\varepsilon=0.011+0.213i$, so $|\varepsilon|^2=0.0454$ and the estimate $4s^2/|\varepsilon|^2$ gives an intensity enhancement of 66. The exact fields give $|E_z/E_i|^2=64.5$. The tangential field supplies less than one part in a million of the heating.

At $\omega_T$, $\mathrm{Im}\,\varepsilon$ is 112.5, yet the absorptance on the mirror is only $6\times10^{-5}$. The tangential field that could use this large value is nearly absent, and $L(\omega_T)$ is just 0.0089.

With the film held fixed, the absorptance at $\omega_L$ is 0.9% at $30^\circ$, 4.7% at $60^\circ$ and 10.9% at $75^\circ$. At normal incidence it is about $10^{-9}$.

## When the film is no longer a small perturbation

The film's own response reduces the field that drives it. To include this, define the ratio $Z=E_x/H$ at the front face. An incident wave has $E_x/H=\cos\theta$ and a reflected wave has $-\cos\theta$, so the magnetic reflection coefficient is $r=(\cos\theta-Z)/(\cos\theta+Z)$ and

$$A=1-|r|^2=\frac{4\cos\theta\,\mathrm{Re}\,Z}{|\cos\theta+Z|^2}.$$

On the mirror $E_x(d)=0$. With $H$ nearly constant across the film, (1) gives $Z=-ik_0d(1-s^2/\varepsilon)$. Inserting $1/\varepsilon$ from above,

$$\frac{Z}{\cos\theta}=\frac{x}{1+i\delta}-ib, \tag{10}$$

$$x=\frac{k_0d\,s^2L}{\cos\theta}\bigg|_{\omega_L},\qquad b=\frac{k_0d}{\cos\theta}\left(1-\frac{s^2}{\varepsilon_\infty}\right).$$

For a very thin film $b$ can be dropped. The real part of (10) is $x/(1+\delta^2)$, and $|1+x/(1+i\delta)|^2=[(1+x)^2+\delta^2]/(1+\delta^2)$. Hence

$$A=\frac{4x}{(1+x)^2+\delta^2}. \tag{11}$$

The peak is $4x/(1+x)^2$, the full width is $\gamma(1+x)$, and the area is $S/(1+x)$. The extra width is radiative: the driven film also sends energy back into the reflected beam.

Here $x=0.0120$. The predicted peak is $0.0481/1.0120^2=0.0470$, as found exactly. The predicted width is 0.002024 eV and the exact one 0.002023 eV.

The area test mimics a thickness measurement. The first-order area is $1.511\times10^{-4}$ eV; integrating the exact dip up to 1 eV gives $1.491\times10^{-4}$ eV. Read through (9), the latter implies 4.93 nm (49.3 Å), which is 1.3% below the true 5 nm. The factor $1/(1+x)$ accounts for 1.2%. The missing tail above 1 eV is a fraction $2\hbar\gamma/(\pi\times1\ \mathrm{eV})=0.13\%$ and accounts for the rest.

At $x=1$ the film loses energy to heat as fast as it reradiates, and (11) predicts complete absorption. For this material and angle that needs $5/0.01203=416$ nm, where the exact peak absorptance is 0.999.

The peak then sits at 0.06772 eV, slightly above $\omega_L$, because $b$ is no longer negligible. Keeping it changes the denominator of (11) to $(1+x+b\delta)^2+(\delta-b)^2$. At fixed $b$ this is smallest at $\delta=-bx/(1+b^2)$. With $b=0.23$ and $x=1$, $\delta=-0.22$, and the shift is $0.22\,\hbar\gamma/2=0.00022$ eV, as observed in the exact result.

Equation (7) thus requires $x\ll1$ and $b\ll1$, and also $|k_0d\sqrt{\varepsilon-s^2}|\ll1$ so that $H$ is uniform. Near grazing incidence the first condition fails for any fixed thickness, because $x$ grows as $1/\cos\theta$.

Where $|\varepsilon|$ is large, as near $\omega_T$, one more condition is needed. The tangential field grows linearly with distance from the mirror, so the mean of $|E_x|^2$ over the film is about $(k_0d)^2|H|^2/3$. Compared with $|E_z|^2=s^2|H|^2/|\varepsilon|^2$, it adds a fraction $(k_0d|\varepsilon|/s)^2/3$ to the heating. Equation (7) therefore also requires $k_0d|\varepsilon|\ll s$ there.

## Transparent substrates: transmittance and reflectance differ

Let the substrate have real permittivity $\varepsilon_s>1$, and define $Z_a=\cos\theta$, $Z_s=\sqrt{\varepsilon_s-s^2}/\varepsilon_s$ and $\Sigma=Z_a+Z_s$. Behind the film $E_x=Z_sH_t$, with $H_t$ the transmitted field. Stepping back through the film with (1), to first order in $d$,

$$H(0)=H_t\,(1-ik_0d\,\varepsilon Z_s),\qquad E_x(0)=H_t\left[Z_s-ik_0d\left(1-\frac{s^2}{\varepsilon}\right)\right].$$

The incident part is $H_i=\tfrac12[H(0)+E_x(0)/Z_a]$, so

$$\frac{H_i}{H_t}=\frac{\Sigma-iq}{2Z_a},\qquad q=k_0d\left(1-\frac{s^2}{\varepsilon}+\varepsilon Z_aZ_s\right).$$

Because $|\Sigma-iq|^2\approx\Sigma^2+2\Sigma\,\mathrm{Im}\,q$, the transmittance changes relative to the bare substrate by

$$\frac{\Delta T}{T_0}=-\frac{2k_0d}{\Sigma}\left[s^2L+Z_aZ_s\,\mathrm{Im}\,\varepsilon\right]. \tag{12}$$

Both terms reduce $T$, so there are dips at $\omega_L$ and at $\omega_T$.

For the reflectance, the ratio at the front face is $Z=E_x(0)/H(0)\approx Z_s-ik_0d(1-s^2/\varepsilon-\varepsilon Z_s^2)$. Its real part changes by $k_0d(s^2L-Z_s^2\,\mathrm{Im}\,\varepsilon)$. Since $r=(Z_a-Z)/(Z_a+Z)$ has slope $-2Z_a/\Sigma^2$ and $\Delta R=2r_0\,\mathrm{Re}\,\Delta r$,

$$\Delta R=-\frac{4r_0Z_ak_0d}{\Sigma^2}\left[s^2L-Z_s^2\,\mathrm{Im}\,\varepsilon\right],\qquad r_0=\frac{Z_a-Z_s}{\Sigma}. \tag{13}$$

The bare coefficient $r_0$ vanishes at the Brewster angle, where $\tan^2\theta=\varepsilon_s$, and is negative beyond it. The LO feature in reflectance then turns from a dip into a peak, although the film still absorbs.

For the same 5 nm film on a substrate with $\varepsilon_s=12$, the Brewster angle is $73.9^\circ$. At $\omega_L$ the exact results are:

- at $60^\circ$, $\Delta T/T_0=-0.0154$ and $\Delta R=-0.0054$;
- at $80^\circ$, $\Delta T/T_0=-0.0337$ and $\Delta R=+0.00615$.

In s polarisation the electric field lies wholly in the plane of the film. There is no $D_z$, and the first-order absorption follows $\mathrm{Im}\,\varepsilon$, with no resonance at $\omega_L$. For the film standing free at $60^\circ$, the absorptance at $\omega_L$ is 1.21% in p polarisation and 0.07% in s.

## What a real film changes

The example is a model, not a predicted spectrum of In$_2$O$_3$. The real crystal has sixteen infrared-active lattice modes and often contains free electrons from unintentional doping. The electrons can weaken the dip strongly where they move freely along the normal. They then add $-\omega_p^2/(\omega^2+i\omega\gamma_c)$ to $\varepsilon$, where $\omega_p$ is their plasma frequency without lattice screening and $\gamma_c$ their damping. The negative real part moves the zero of $\mathrm{Re}\,\varepsilon$ upward. The positive imaginary part lowers the peak, since $L=1/\mathrm{Im}\,\varepsilon$ at that zero.

With this free-electron term, an assumed mass $m$ of 0.2 electron masses and a mobility of 50 cm$^2$/Vs, the 4.70% dip falls to 3.67% at $10^{17}$ cm$^{-3}$. At $10^{18}$ cm$^{-3}$ it is 1.31% and has moved to 0.0699 eV. The simple result is therefore for resistive films.

These figures overstate the effect in a film as thin as 5 nm. Hard walls that far apart would separate the two lowest electron levels by $3\pi^2\hbar^2/(2md^2)=0.23$ eV, well above the photon energy. The electrons then respond to the normal field like bound charges: the dip loses much less depth and shifts slightly downward. In a hard-wall model with the same mass and damping, it is about 4.6% at $10^{17}$ cm$^{-3}$ and still drops to about 3.3% at $10^{18}$ cm$^{-3}$. In films of 20 to 40 nm the level spacing is small, and the free-electron term gives the depth to within about 20%. It does not give the position reliably. In the hard-wall model the electron density vanishes near each face, and at $10^{18}$ cm$^{-3}$ the dip stays within 0.0002 eV of $\hbar\omega_L$ instead of moving to 0.0699 eV. The real density profile near the faces, including any band bending, decides the shift.

Several modes give several LO dips. Splitting the static contribution $\varepsilon_0-\varepsilon_\infty$ equally between modes with TO energies of 0.040 and 0.050 eV gives dips of 0.12% at 0.0434 eV and 4.64% at 0.0691 eV. Weak damping, equal for all modes, in effect replaces $\omega$ by $\omega+i\gamma/2$ in the undamped $\varepsilon$. At each zero of $\mathrm{Re}\,\varepsilon$, $\mathrm{Im}\,\varepsilon$ is then $\gamma/2$ times the slope of $\varepsilon$, so the peak $L=1/\mathrm{Im}\,\varepsilon$ is inversely proportional to that slope. Between two close TO resonances that slope is steep, so the lower dip is weak.

The other effects, each taken alone, are as follows:

- **Lossy mirror.** A Drude metal with plasma energy 9 eV and damping 0.05 eV absorbs 2.1% when bare. The film adds a dip of 4.60%.
- **Beam spread.** A uniform average over $\pm5^\circ$ gives 4.75%.
- **Temperature.** If the width comes wholly from decay into two phonons of half the LO energy, it is 1.74 times larger at 300 K than at 0 K. If the 0.002 eV used here is the 300 K width, cooling to 0 K at fixed phonon energies would deepen the dip to 8.0%.
- **Phonon dispersion.** For the lowest standing wave across the film, take $\omega^2=\omega_L^2-v^2q_z^2$ with $q_z=\pi/d$ and an assumed $v=5000$ m/s. Its shift is $3\times10^{-5}$ eV, far below the width. If the ions are held at the faces, higher waves are driven too. They are weaker but shift more. For this $v$ the dip falls from 4.70% to about 4.35%, a loss of 7%, and moves down by $7\times10^{-5}$ eV.

## Using the dip

For a resistive film on a good mirror, measure in p polarisation at a large angle, but not close to grazing, and divide by the bare mirror measured at the same angle. For $b\ll1$ the dip position then gives $\omega_L$. The depth is $4x/(1+x)^2$, or about $4x$ when $x$ is small. For a film thinner than the one with $x=1$, take the root below one. As long as $b\ll1$ and the whole dip is integrated, multiplying the thickness from (9) by $1+x$ then corrects it. A window $\omega_L\pm w$ holds only a fraction of about $(2/\pi)\arctan\{2w/[\gamma(1+x)]\}$ of the area, and this fraction depends on the damping. For the example, $\hbar w=0.010$ eV leaves the thickness 6.5% low, or 13% low at twice the damping. Divide by this fraction, or fit the line shape (11).

For a film a few nanometres thick on a good mirror, $\omega_T$ affects the strength of the dip but leaves no clear feature of its own. In films hundreds of nanometres thick, the tangential field can produce a visible second dip near $\omega_T$. For the thin film the value of $\omega_T$ must come from elsewhere, for instance from transmission through a film on a transparent substrate. For several modes with equal damping, $-1/\varepsilon$ is $-1/\varepsilon_\infty$ plus a sum of terms $W_j/(\Omega_j^2-\omega^2-i\gamma\omega)$, one for each LO frequency $\Omega_j$. Each term has the form that led to (9), so the area of a well-separated dip follows from (9) with $W_j$ in place of $(\omega_L^2-\omega_T^2)/\varepsilon_\infty$.

In a film thick enough for electrons to move freely along the normal, a dip that is broad and shallow suggests free carriers. An upward shift supports this, but its absence does not rule carriers out in films of a few tens of nanometres. Since disorder can also broaden it, an electrical measurement should confirm this before the area is turned into a thickness. On a transparent substrate, use transmittance, or state on which side of the Brewster angle the reflectance was taken. The numerical output below lists the values used here.

## Numbers as computed

```
eps_inf, eps_0 (no unit): 4.0, 9.0
TO energy, damping: 0.0450 eV, 0.0020 eV
thickness, angle: 5.0 nm, 60 deg
LO energy: 0.0675 eV = 544.4 cm^-1
vacuum wavelength at LO: 18368 nm
ring-down over LO, normal motion: 0.99989
ring-down over LO, in-plane motion: 0.66650
k0 d at LO: 0.001710
eps at LO: 0.0113 + 0.2127 i
Im(-1/eps) at LO, at TO: 4.6875, 0.00888
Im(eps) at TO: 112.50
coupling x: 0.01203
mirror dip, first order 4x: 0.04810
mirror dip, 4x/(1+x)^2: 0.04697
mirror dip, exact optics: 0.04697 = 4.697 %
dip centre, exact: 0.067500 eV
dip full width, exact: 0.002023 eV
predicted width GAMMA(1+x): 0.002024 eV
mirror absorptance at TO: 6.118e-05
mirror absorptance at LO, 0 deg: 1.419e-09
mirror absorptance at LO, 30 deg: 9.215e-03
mirror absorptance at LO, 75 deg: 1.092e-01
normal |E_z/E_i|^2 in film at LO: 64.54
tangential share of heating: 7.68e-07
first-order dip area: 1.5112e-04 eV
exact dip area up to 1 eV: 1.4913e-04 eV
thickness from area: 4.934 nm = 49.34 angstrom
free-standing absorptance at LO, p: 0.01206
free-standing absorptance at LO, s: 0.00073
transparent substrate permittivity: 12.0
its Brewster angle: 73.90 deg
substrate, 60 deg, LO: dT/T0 -0.01538, dR -0.00543
substrate, 80 deg, LO: dT/T0 -0.03374, dR +0.00615
thickness for x = 1: 415.8 nm
its peak absorptance: 0.9992
its peak energy: 0.06772 eV
carrier mass, mobility: 0.2 m_e, 50 cm2/Vs
carrier damping energy: 0.1158 eV
carriers 1e+17 cm^-3: dip 0.03670 at 0.06771 eV
carriers 1e+18 cm^-3: dip 0.01307 at 0.06988 eV
two-mode TO energies: 0.040, 0.050 eV
two-mode film: dip 0.00119 at 0.04340 eV
two-mode film: dip 0.04644 at 0.06913 eV
lossy mirror plasma, damping: 9.0, 0.05 eV
lossy mirror, bare loss at dip: 0.02076
lossy mirror: added dip 0.04598 at 0.06750 eV
beam spread +-5 deg: mean dip 0.04752
width ratio 300 K to 0 K, two-phonon decay: 1.744
dip at LO with the 0 K width: 0.08046
dispersion speed, assumed: 5000 m/s
LO shift from dispersion at pi/d: 3.17e-05 eV
```
